# Appendix: Onset of rolling for a latex sphere on silicon in wall shear flow

## A.1 Setting, conventions and result

A polystyrene latex sphere of radius $R$ rests on a flat silicon wafer under a rinsing liquid of viscosity $\mu$. The wafer surface is the plane $z=0$, and the undisturbed flow is $u_x=Gz$ with shear rate $G>0$. The undisturbed wall shear stress is therefore $\tau=\mu G$. The origin $O$ is the centre of the contact disc, whose radius is $a$. Moments are positive about $+y$, the sense in which the sphere rolls downstream. "Detachment" here means the loss of the resting equilibrium by rolling.

The van der Waals attraction has magnitude $F_{\rm ad}$, Hamaker constant $A$ (for latex and silicon across the liquid) and closest separation $z_0\ll R$. The contact modulus $E^*$ is defined by
$$\frac1{E^*}=\frac1{M_{\rm s}}+\frac1{M_{\rm w}},\qquad M=\frac{E}{1-\nu^2},$$
where s denotes the sphere, w the wafer, $E$ Young's modulus and $\nu$ Poisson's ratio.

For a fixed sphere touching a plane in creeping linear shear, O'Neill's solution of the Stokes equations gives the drag $F$ and the torque $T$ about the sphere's centre:
$$F=6\pi f\,\mu G R^2,\qquad T=4\pi g\,\mu G R^3,$$
with the rounded coefficients $f=$ 1.70 and $g=$ 0.944. The normalising factors are the Stokes drag in a uniform stream of speed $GR$ and the torque on a fixed sphere in unbounded shear.

There is no lift in this flow. Reversing $G$ reverses every component of the force, because the Stokes equations are linear. The reflection $x\to-x$ also reverses $G$, but it preserves $F_z$. Hence $F_z=-F_z=0$.

The result to be derived is
$$\boxed{\tau_c=\frac{F_{\rm ad}\,a}{C R^3}=\frac{A^{4/3}}{12\,C\,(E^*)^{1/3}z_0^{8/3}}\,R^{-4/3}},\qquad C=6\pi f+4\pi g,$$
with $C=$ 43.9. The resting state is lost when $\tau>\tau_c$.

## A.2 First derivation: forces and contact pressure

**Attraction.** Two parallel flat surfaces at separation $h$ attract with the force per area $A/(6\pi h^3)$. Near its lowest point the sphere has the profile $h=z_0+r^2/(2R)$, so $r\,dr=R\,dh$. Derjaguin's integration gives
$$F_{\rm ad}=\int_0^\infty\frac{A}{6\pi h^3}\,2\pi r\,dr
=\frac{AR}{3}\int_{z_0}^{\infty}\frac{dh}{h^3}
=\frac{AR}{6z_0^2}.$$

**Contact radius.** Weight, buoyancy and other normal loads are omitted. The repulsive contact pressure must then carry a total force $F_{\rm ad}$. In the Derjaguin–Muller–Toporov (DMT) description, this pressure has the Hertz form
$$p(r)=\frac{2E^*a}{\pi R}\sqrt{1-\frac{r^2}{a^2}}.$$
Its integral over the disc is
$$\int_0^a p(r)\,2\pi r\,dr=\frac{4E^*a^3}{3R}=F_{\rm ad},$$
and therefore
$$a^3=\frac{3F_{\rm ad}R}{4E^*}=\frac{AR^2}{8E^*z_0^2}.$$
Thus $a\propto R^{2/3}$.

**Moment of the flow.** The drag acts with the lever arm $R$ about $O$, to leading order in $a/R$. The torque about the centre adds to it:
$$M=FR+T=(6\pi f+4\pi g)\,\mu GR^3=C\tau R^3.$$

**Moment the contact can carry.** At the onset of rolling, the disc of radius $a$ is treated as a rigid footprint. It can push on the sphere but cannot pull. The attraction is counted separately and acts along the sphere's vertical axis, so it has no moment about $O$. Friction prevents sliding. Its force lies in the plane $z=0$ and also has no moment about the $y$ axis through $O$.

The flow moves the contact pressure downstream. Let the redistributed pressure be $p(x,y)\ge0$. Vertical balance and moment balance require
$$\int p\,dS=F_{\rm ad},\qquad M=\int x\,p\,dS.$$
Since $x\le a$ on the disc,
$$M\le a\int p\,dS=F_{\rm ad}a.$$
No resting equilibrium exists when $M>F_{\rm ad}a$.

Every smaller non-negative moment can be carried. The pressures
$$p_k\propto(1+x/a)^k,\qquad k\ge0,$$
have their resultant at
$$x_k=\frac{k}{k+3}\,a.$$
This position runs continuously from the centre towards the rim as $k$ grows. The bound $F_{\rm ad}a$ is therefore the threshold of the model, with the limiting reaction concentrated at the downstream rim.

**Critical stress.** Setting $C\tau_cR^3=F_{\rm ad}a$ and inserting the two expressions gives
$$\tau_c=\frac{1}{CR^3}\,\frac{AR}{6z_0^2}\left(\frac{AR^2}{8E^*z_0^2}\right)^{1/3}
=\frac{A^{4/3}}{12C(E^*)^{1/3}z_0^{8/3}}R^{-4/3}.$$
The powers of $R$ are $1$ from the attraction, $2/3$ from the lever arm and $-3$ from the flow moment.

## A.3 Second derivation: energies and virtual work

**Attraction from an energy.** A volume element $dv$ at height $h$ above a half-space has the pairwise-summed van der Waals energy $-A\,dv/(6\pi h^3)$. The slice of the sphere at height $s$ above its lowest point has area $\pi s(2R-s)$. At separation $z$ the interaction energy is thus
$$U(z)=-\frac A6\int_0^{2R}\frac{s(2R-s)}{(z+s)^3}\,ds.$$
Differentiation and integration over $s$ give
$$\frac{dU}{dz}=\frac A2\int_0^{2R}\frac{s(2R-s)}{(z+s)^4}\,ds
=\frac{2AR^3}{3z^2(z+2R)^2}.$$
For $z=z_0\ll R$ the leading term is $F_{\rm ad}=AR/(6z_0^2)$.

**Contact radius from a minimum.** Let $\delta$ be the Hertz approach of the two bodies. The elastic energy is $(8/15)E^*\sqrt R\,\delta^{5/2}$, and $a^2=R\delta$. With the attraction held at $F_{\rm ad}$ during flattening, the energy to minimise is
$$W(\delta)=\frac{8}{15}E^*\sqrt R\,\delta^{5/2}-F_{\rm ad}\delta.$$
The condition $dW/d\delta=0$ gives
$$\frac43E^*\sqrt R\,\delta^{3/2}=F_{\rm ad}.$$
Since $\delta^{3/2}=a^3/R^{3/2}$, it follows that $a^3=3F_{\rm ad}R/(4E^*)$. The second derivative $2E^*\sqrt{R\delta}$ is positive, so this is a minimum.

**Admissible displacements.** The elastic calculation fixes $a$. The footprint is then treated as a rigid disc on a rigid plane, so elastic energy is not released during the virtual motion. Consider a small rotation $d\theta$ about the $y$ direction together with a rise $\varepsilon$ of the disc's centre. A footprint point at $x$ rises by $\varepsilon-x\,d\theta$. The disc may not penetrate the wafer, so
$$\varepsilon\ge a|d\theta|.$$
Without sliding, and to leading order in $a/R$, the sphere's centre moves by $(R\,d\theta,\,0,\,\varepsilon)$. Equality with $d\theta>0$ is a rotation about the downstream rim.

**Work.** The drag does the work $FR\,d\theta$, and the torque does $T\,d\theta$. Turning a homogeneous sphere about its own centre leaves $U$ unchanged, and so does a horizontal translation. The attraction therefore responds to the rise alone, and its work is $-F_{\rm ad}\varepsilon$. The total work of the applied forces is
$$\delta W=(FR+T)\,d\theta-F_{\rm ad}\varepsilon.$$

For ideal one-sided constraints, Fourier's inequality states that a resting body is in equilibrium if and only if $\delta W\le0$ for every admissible displacement. For $d\theta>0$ the largest work occurs at the smallest permitted rise, $\varepsilon=a\,d\theta$:
$$\delta W_{\max}=\left(C\tau R^3-F_{\rm ad}a\right)d\theta.$$
For $d\theta\le0$ the work is not positive. The equilibrium condition is therefore $C\tau R^3\le F_{\rm ad}a$. Its limiting case, with the force and contact radius found from the energies, is
$$\tau_c=\frac{F_{\rm ad}a}{CR^3}
=\frac{A^{4/3}}{12C(E^*)^{1/3}z_0^{8/3}}R^{-4/3}.$$

## A.4 Values for a model latex sphere

The wafer is represented by an isotropic solid with the Voigt averages of the cubic stiffnesses of silicon. The compiled values (Oses 2018, temperature not stated) are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. The bulk modulus $B$, the shear modulus $S$ and the contact stiffness of the wafer follow from
$$B=\frac{C_{11}+2C_{12}}3,\qquad S=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad
M_{\rm w}=\frac{4S(3B+S)}{3B+4S}.$$
This gives $M_{\rm w}=$ 174 GPa. The sphere is a model with the assumed modulus $M_{\rm s}=$ 3.5 GPa, so $E^*=$ 3.43 GPa.

The other assumed parameters are $A=$ 10⁻²⁰ J, $z_0=$ 0.4 nm, a liquid viscosity of 0.001 Pa s and a liquid density of 1000 kg/m³. The formulas then give the following model values.

| $R$ (nm) | $F_{\rm ad}$ (nN) | $a$ (nm) | $\tau_c$ (Pa) |
|---:|---:|---:|---:|
| 250 | 2.60 | 5.22 | 19.8 |
| 500 | 5.21 | 8.29 | 7.86 |
| 1000 | 10.4 | 13.2 | 3.12 |

Halving the radius halves the attraction but multiplies the critical stress by $2^{4/3}=$ 2.52.

For the middle row, the critical shear rate is 7860 s⁻¹. The particle Reynolds number $\rho GR^2/\mu$, with $\rho$ the liquid density, is 0.00197, and $a/R$ is 0.0166. Both are small compared with one, as the creeping-flow and small-contact premises require.

## A.5 What each route assumes

**Both routes** assume:

- A smooth sphere, a flat wafer and steady creeping shear flow. The drag and torque coefficients come from the same solution for an undeformed touching sphere.
- Small contact deformation, $a\ll R$, and a small separation, $z_0\ll R$.
- Linear elasticity and an attraction unchanged by flattening. The law $a\propto R^{2/3}$ uses $A$, $z_0$ and $E^*$ independent of $R$.
- Friction sufficient to prevent sliding, and no other normal load on the sphere.
- A footprint that keeps its radius $a$ up to the onset of rolling and then acts as a rigid, one-sided support.

**The first route** also assumes that the attraction between curved surfaces can be summed from parallel-plate pressures. It takes the Hertz pressure to find $a$, and it lets the reaction of the rigid footprint assume any non-negative distribution with the required force and moment.

**The second route** instead assumes a homogeneous sphere and pairwise-additive van der Waals energies. It takes the Hertz elastic energy to find $a$, and it requires ideal one-sided constraints for Fourier's inequality.